Surface-diffusion decay of sidewall ripples at two periods

**Problem**

An etched sidewall carries a small ripple that runs along the line and is uniform over the height of the wall. The wall is annealed at constant temperature, and atoms move along its surface by Mullins surface diffusion, driven by surface energy. A ripple of period 100 nm decays by a factor e in 60 s.

(a) Derive the decay law, and show that a 50 nm ripple on the same wall at the same temperature needs 3.75 s.

(b) What is left of each ripple after the decay time of the other?

(c) How does a finite ripple slope change the decay time?

(d) Apply the result to a silicon waveguide 220 nm high, annealed in hydrogen near 1200 K, with a ripple amplitude of 2 nm. Which neglected effects matter?

**Solution**

**(a) The decay law**

Let x run along the line and let h(x,t) be the outward displacement of the wall. Subscripts x and t denote derivatives. The ripple is h = A(t) cos(kx), with k = 2π/λ and period λ. "Decays by a factor e" means that the amplitude A falls to A/e.

*Chemical potential.* Take first a surface energy per area γ that does not depend on orientation. Per unit wall height the surface energy is

E = γ ∫ √(1 + h_x²) dx.

A small change δh changes it by

δE = γ ∫ h_x δh_x / √(1 + h_x²) dx = −γ ∫ ∂_x[h_x/√(1 + h_x²)] δh dx.

The second form follows by partial integration; the boundary terms cancel over a whole period. Carrying out the derivative gives

δE = ∫ γκ δh dx, κ = −h_xx/(1 + h_x²)^(3/2).

Here κ is the curvature, positive on a crest. Adding one atom adds its volume Ω, so the excess chemical potential is

μ = γΩκ.

It is high on crests and low in troughs, so atoms drift from crest to trough.

*Flux.* Let s be arc length along the surface. An atom hops a distance a at rate Γ in either direction, so its diffusivity is D = Γa². A force F = −∂μ/∂s changes the two rates to Γ exp(±Fa/2k_BT). The mean drift velocity is then

2aΓ sinh(Fa/2k_BT) ≈ Γa²F/k_BT = DF/k_BT,

provided Fa ≪ k_BT. With ν mobile atoms per area, the flux is

J = −(Dν/k_BT) ∂μ/∂s.

*Conservation of atoms.* A piece of surface gains atoms where the flux decreases along s. Each atom brings the volume Ω, so the surface advances along its normal at

v = −Ω ∂J/∂s = B ∂²κ/∂s², B = DνγΩ²/(k_BT).

D, ν and T are taken as uniform along the wall. To return to the coordinate x, use h_t = √(1 + h_x²) v and ∂/∂s = (1 + h_x²)^(−1/2) ∂_x:

h_t = B ∂_x[(1 + h_x²)^(−1/2) ∂_xκ].

*Small slope.* If Ak ≪ 1, then κ ≈ −h_xx and the square root is close to 1. This leaves

h_t = −B h_xxxx.

Two of the four derivatives come from curvature, one from the flux and one from its divergence. The fourth derivative of cos(kx) is k⁴ cos(kx), so

dA/dt = −Bk⁴A, A(t) = A(0) exp(−t/τ),

τ = 1/(Bk⁴) = λ⁴/(16π⁴B).

Both ripples share the same B, which therefore cancels in the ratio:

τ(50 nm) = 60 s × (50/100)⁴ = 60 s/16 = 3.75 s.

Halving the period at fixed amplitude makes the curvature four times larger. The gradient of μ, and with it the flux, is then eight times larger. The flux also varies over half the distance, which supplies the last factor of two.

As a test, the full nonlinear equation was integrated numerically with both ripples on one surface, each with an amplitude of 0.01 nm. The decay of the 100 nm ripple was used to fix B. The 50 nm ripple then took 3.7500 s, without use of the fourth-power formula.

The exponent belongs to the mechanism. If smoothing proceeded by exchange with a vapour at a rate proportional to k², the ratio would be 4, and the same 60 s would imply 15 s.

**(b) What remains of each ripple**

The small-slope equation is linear, so superposed ripples decay independently. After 3.75 s the 100 nm ripple keeps the fraction

exp(−3.75/60) = exp(−1/16) = 0.939.

It has lost about 6% of its amplitude while the short ripple has lost 63%. After 60 s the law leaves the short ripple with exp(−16) = 1.1 × 10⁻⁷ of its amplitude. For a start of 2 nm this is far below the size of an atom; it means that the ripple is gone, not that such a remnant could be observed.

Random roughness that is uniform over the height is a sum of such ripples, and within the linear law each component follows its own τ. The anneal thus removes short periods first. A 200 nm component would need 16 × 60 s = 960 s.

**(c) Finite slope**

Write φ = kx and σ = Ak, the largest slope of the ripple. To the first order beyond the linear law,

κ ≈ −h_xx(1 − (3/2)h_x²) = Ak²[cos φ − (3/2)σ² sin²φ cos φ].

Since sin²φ cos φ = (cos φ − cos 3φ)/4,

κ ≈ Ak²[(1 − 3σ²/8) cos φ + (3σ²/8) cos 3φ],

∂_xκ ≈ −Ak³[(1 − 3σ²/8) sin φ + (9σ²/8) sin 3φ].

This must be multiplied by (1 + h_x²)^(−1/2) ≈ 1 − (σ²/2) sin²φ. The new term is +Ak³(σ²/2) sin³φ, and sin³φ = (3 sin φ − sin 3φ)/4. It adds +Ak³(3σ²/8) sin φ to the fundamental, whose total becomes −Ak³(1 − 3σ²/4) sin φ. One more derivative gives

dA/dt = −Bk⁴A[1 − c(Ak)²], c = 3/4.

The third harmonic created here has an amplitude of order Aσ². It acts back on the fundamental at relative order σ⁴, which is dropped.

The time to reach A₀/e follows by separating variables and expanding in the small term:

t_e ≈ τ ∫ (1/A + ck²A) dA, taken from A₀/e to A₀,

t_e ≈ τ[1 + (c/2)(A₀k)²(1 − e⁻²)].

For isotropic γ, a finite slope therefore slows the decay, and more so for the shorter ripple at equal amplitude.

*Orientation-dependent surface energy.* In a crystal γ depends on the surface angle θ, where tan θ = h_x. Write p = h_x. The energy per length in x is f(p) = γ(θ)/cos θ, and dθ/dp = cos²θ. Hence

f′(p) = γ′ cos θ + γ sin θ,

f″(p) = (γ + γ″) cos³θ.

The variation of E now gives μ = −Ωf″(p)h_xx = Ω(γ + γ″)κ, because cos³θ = (1 + h_x²)^(−3/2). The stiffness γ + γ″ replaces γ. In B its value for the flat wall appears, and the small-slope ratio remains 16 as long as this value is positive and γ is smooth.

For the model γ = γ₀(1 − ε cos 4θ), with a smooth energy minimum at the flat wall, the stiffness is γ₀(1 + 15ε cos 4θ). With cos 4θ ≈ 1 − 8h_x², its ratio to the flat-wall value is

1 − [120ε/(1 + 15ε)] h_x².

Multiplying cos φ by this factor produces another sin²φ cos φ term. One quarter of it falls on the fundamental, so

c = 3/4 + 30ε/(1 + 15ε).

This is positive for the energy minimum taken here, ε > 0. If the flat wall is instead an energy maximum with ε below about −0.018, and the stiffness is still positive, c is negative and a finite slope speeds the decay.

**(d) The silicon waveguide**

The given decay fixes the coefficient:

B = 1/(k⁴τ) = 1/[(0.06283 nm⁻¹)⁴ × 60 s] ≈ 1069 nm⁴/s.

With rough values γ = 1.2 J/m² = 7.49 eV/nm² and Ω = 0.0200 nm³, and with k_BT = 0.1034 eV, this implies a diffusivity. Assume one mobile atom per area Ω^(2/3), which gives ν = 13.6 nm⁻²:

D = Bk_BT/(γΩ²ν) ≈ 2.7 × 10³ nm²/s = 2.7 × 10⁻¹¹ cm²/s.

This value is inferred from the exercise's 60 s and is not a measured diffusivity. The decay fixes only the product Dν. An ideal (110) plane of silicon has about 9.6 atoms per nm², and with that density D would be about 40% larger; the decay times would not change. The largest drive per hop in the example is 2.2 × 10⁻³ k_BT, so the linear flux law is well justified.

*Slope.* An amplitude of 2 nm gives slopes of 0.126 at 100 nm and 0.251 at 50 nm. For isotropic γ the correction to the short ripple is

(3/8) × 0.251² × (1 − e⁻²) ≈ 0.020,

so about 3.83 s replaces 3.75 s if this ripple is alone on the wall. A 100 nm ripple of similar amplitude on the same wall adds to the slope and slows the decay a little more. With an assumed anisotropy ε = 0.02, the nonlinear equation gives 60.5 s and 3.88 s for the two ripples taken singly, a ratio of 15.6. Here B is held at its small-slope value. If the 60 s had instead been measured at 2 nm amplitude, the short ripple would need 60/15.6 ≈ 3.8 s.

*Temperature.* Take D to be thermally activated with a rough energy E_a = 2.5 eV, and ν and γ to be constant. Then B ∝ (1/T) exp(−E_a/k_BT). If the second anneal is 10 K hotter, B rises by a factor 1.21 and the time falls to 3.1 s. This shift is larger than the slope correction.

*Ramps.* Near 1200 K,

d ln B/dT = E_a/(k_BT²) − 1/T ≈ 0.019 K⁻¹.

A ramp at 50 K/s therefore counts as roughly 1/(0.019 × 50) ≈ 1 s at full temperature. Integrating B(T) from 600 K gives 0.95 s, or 1.9 s for heating and cooling together. To obtain one factor e for the 50 nm ripple, the hold should then last only about 3.75 − 1.9 ≈ 1.8 s. The 3.75 s is an equivalent time at 1200 K, not a furnace setting.

*Vapour exchange.* An atom on a crest evaporates more readily by the relative amount μ/k_BT. If Φ is the equilibrium evaporation flux, this adds a decay rate Ck², with C = ΦγΩ²/k_BT. For a rough silicon vapour pressure of 10⁻⁹ Torr, it is 1.3 × 10⁻⁵ of the diffusion rate at 100 nm and can be ignored. Chemical etching by the gas is not included in this estimate.

*Wall height.* B has the unit nm⁴/s, so the top corner rounds on a scale (Bt)^(1/4), up to a numerical factor not computed here. This is 16 nm after 60 s and 8 nm after 3.75 s. The numerical factor matters here. If the disturbance reaches a few times this scale from each end, it leaves most of the 220 nm wall untouched after 3.75 s but can cover much of it after 60 s. A ripple uniform in height is then a fair description of the middle of the wall for the short anneal, and a less secure one for the long anneal.

*Comparison with the real case.* Hydrogen annealing is used to smooth etched silicon, and amplitudes of a nanometre or two are a reasonable rough scale for sidewall roughness. The least secure assumption is the smooth surface energy. If the sidewall is a (110) plane, the layer spacing is 0.192 nm, and the 4 nm from trough to crest spans only about 21 atomic layers. Should the wall form facets, γ has a cusp, the stiffness at the flat orientation is not finite, and neither the exponential decay nor the ratio 16 is assured. The few-per-cent shift found for smooth anisotropy does not bound that error. A measured decay at two periods, at equal temperature and small slope, would show whether the fourth-power law applies to a given wall.

The numerical output lists the main values used here.

Computed results

```
Long period: 100 nm; short period: 50 nm
Given decay time, long ripple: 60 s
Wavenumbers, long and short: 0.06283, 0.12566 1/nm
Ratio of decay times, long/short: 16
Decay time, short ripple, formula: 3.7500 s
Decay time, short ripple, simulation: 3.7500 s
B from formula: 1069.4 nm^4/s; from simulation: 1069.4 nm^4/s
Long ripple left after 3.75 s, simulation: 0.9394
exp(-1/16): 0.9394
Short ripple left after 60 s: 1.13e-07
Temperature: 1200 K; kB T: 0.1034 eV
Surface energy: 1.2 J/m^2 = 7.49 eV/nm^2
Lattice constant: 0.543 nm; atomic volume: 0.0200 nm^3
Site density: 13.6 1/nm^2
Implied diffusivity: 2717 nm^2/s = 2.7e-11 cm^2/s
Largest drive per hop over kB T: 2.2e-03
Ripple amplitude: 2.0 nm
Largest slopes A k, long and short: 0.126, 0.251
Isotropic, finite slope, long: 60.31 s
Isotropic, finite slope, short: 3.827 s
Anisotropy epsilon: 0.02
Flat-wall stiffness over gamma0: 1.30
Anisotropic, finite slope, long: 60.50 s
Anisotropic, finite slope, short: 3.875 s
Anisotropic ratio long/short: 15.61
Activation energy: 2.5 eV
B factor for 10 K hotter: 1.211
Short decay time 10 K hotter: 3.10 s
Ramp: 50 K/s from 600 K
Equivalent hold of one ramp: 0.95 s; of two: 1.91 s
Silicon vapour pressure: 1e-09 Torr
Vapour rate over diffusion rate, long ripple: 1.3e-05
Corner rounding scale after 60 s: 15.9 nm
Corner rounding scale after 3.75 s: 8.0 nm
Wall height: 220 nm
(110) layer spacing: 0.192 nm
Layers from trough to crest: 21
```
